\section*{Free and Clamped Permittivity of Wurtzite Crystals Along the c Axis}

\section{Two permittivities for one crystal}

\textbf{Q.} You say that a wurtzite plate has one permittivity along its $c$ axis when it may deform and another when it may not. A permittivity is a material constant. Why should it depend on how I hold the sample?

\textbf{A.} Because the crystal is piezoelectric. A field along $c$ strains it if it is free to move, and strain moves charge to the electrodes. That charge is proportional to the field, so a capacitance measurement counts it as permittivity. If the strain is blocked, this part of the charge is missing. ``Permittivity along $c$'' is incomplete until the mechanical condition is named.

Let axis 3 be the $c$ axis, with electrodes on the two faces normal to it. I write $\varepsilon^T$ for $\partial D_3/\partial E_3$ with all stresses held at zero, and $\varepsilon^S$ for the same derivative with all strains held at zero. ``Clamped'' refers to the macroscopic strain. The ions inside each cell still shift in the field, and their contribution is part of $\varepsilon^S$.

\textbf{Q.} Perhaps the effect is only geometry. A plate that gets thinner and wider has a larger capacitance.

\textbf{A.} That effect is of higher order. The start is a stress-free plate at zero voltage. The change of shape is proportional to the voltage, and it multiplies a charge that is itself proportional to the voltage, so it adds a quadratic term to the charge. The piezoelectric charge is linear.

To keep the bookkeeping clean, let $D_3$ be the charge that has flowed onto the electrode, divided by the \emph{original} area, and let $E_3$ be the voltage divided by the \emph{original} thickness. The spontaneous polarization then drops out: stretching the plate dilutes any charge already present, but this dilution is not a flow of charge and is not counted. The coefficients $e$ below are therefore the so-called proper ones. A coefficient taken as $\partial P_3/\partial S_1$ of the polarization per \emph{deformed} volume does count the dilution; it equals $e_{31}-P_3$, with $P_3$ the spontaneous polarization in the same convention, and must be converted before it is used here. The small-signal capacitance is $\varepsilon A/t$ with the original area $A$ and thickness $t$.

\section{The constitutive equations}

\textbf{Q.} Linear piezoelectricity has two equations. Why may I use the same coefficient $e$ in both?

\textbf{A.} Because both come from one energy. Write the strains as a column $S=(S_1,\dots,S_6)$ in the order $11,22,33,23,13,12$, with engineering shears, and the stresses $T$ likewise. At fixed temperature the work done per original volume is
\begin{equation}
dU = T\cdot dS + E_3\,dD_3 .
\end{equation}
The electrodes are equipotentials and the plate is wide, so $E_1=E_2=0$. The function $H=U-E_3D_3$ then obeys
\begin{equation}
dH = T\cdot dS - D_3\,dE_3 .
\end{equation}
For small changes about the reference state, $H$ is quadratic:
\begin{equation}
H=\tfrac12\,S^{\mathsf T}cS-E_3\,eS-\tfrac12\,\varepsilon^S E_3^2 .
\label{H}
\end{equation}
Here $c$ is the $6\times6$ stiffness at constant field and $e=(e_{31},\dots,e_{36})$ is a row. The upright $\mathsf T$ is a transpose. Differentiation gives
\begin{align}
T&=\frac{\partial H}{\partial S}=cS-e^{\mathsf T}E_3, \label{T}\\
D_3&=-\frac{\partial H}{\partial E_3}=eS+\varepsilon^SE_3. \label{D}
\end{align}
The single mixed term $-E_3\,eS$ produces both couplings, which fixes the equality of the coefficients and the opposite signs. With $S=0$, the second equation confirms that $\varepsilon^S$ is the clamped permittivity.

\textbf{Q.} There is also a coefficient $d$. Some people define it as charge per stress, others as strain per field. Which one do you mean?

\textbf{A.} Either, because they are equal. Short the electrodes, so that $E_3=0$, and apply a stress. Equation \eqref{T} gives $S=c^{-1}T$, and \eqref{D} gives $D_3=e\,c^{-1}T$. The charge per stress is therefore the row
\begin{equation}
d=e\,c^{-1}.
\label{d}
\end{equation}
Now remove the stress and apply a field. Equation \eqref{T} with $T=0$ gives
\begin{equation}
S=c^{-1}e^{\mathsf T}E_3=d^{\mathsf T}E_3 ,
\label{Sfree}
\end{equation}
where the last step uses the symmetry of $c$. The strain per field is the same set of six numbers.

\section{The difference}

\textbf{Q.} Then what is the permittivity of the free plate?

\textbf{A.} Insert the free strain \eqref{Sfree} into \eqref{D}:
\begin{equation}
D_3=e\,d^{\mathsf T}E_3+\varepsilon^SE_3
\quad\Longrightarrow\quad
\varepsilon^T-\varepsilon^S=e\,d^{\mathsf T}=\sum_{j=1}^{6}e_{3j}d_{3j}.
\label{general}
\end{equation}
The field makes the strain through $d$, and the strain makes the charge through $e$. No crystal symmetry has been used yet.

\textbf{Q.} That sum has six terms. What removes most of them in wurtzite?

\textbf{A.} The point group $6mm$. Its operations are rotations by multiples of $60^\circ$ about $c$ and mirrors that contain $c$. None of them reverses axis 3, so $D_3$ must stay the same when the applied strain is rotated or reflected by one of them.

A rotation by $180^\circ$ about $c$ reverses the shears $S_4$ and $S_5$. The charge may not change, so $e_{34}=e_{35}=0$. The mirror $x\to-x$ reverses $S_6$, so $e_{36}=0$. Finally, take a stretch $S_1=\eta$ and rotate it by $60^\circ$. It becomes
\begin{equation}
S_1=\eta\cos^2 60^\circ=\tfrac14\eta,\qquad
S_2=\eta\sin^2 60^\circ=\tfrac34\eta ,
\end{equation}
together with a shear $S_6$ that gives no charge. Equal charge before and after requires
\begin{equation}
e_{31}\eta=\tfrac14e_{31}\eta+\tfrac34e_{32}\eta
\quad\Longrightarrow\quad e_{32}=e_{31}.
\end{equation}
The same argument holds for a stress applied with shorted electrodes, because a uniaxial stress rotates in the same way. Hence $d_{32}=d_{31}$ and $d_{34}=d_{35}=d_{36}=0$. Three terms of \eqref{general} survive, and two of them are equal:
\begin{equation}
\boxed{\;\varepsilon^T-\varepsilon^S=2e_{31}d_{31}+e_{33}d_{33}\;}
\label{main}
\end{equation}
The factor 2 counts the two equivalent directions in the basal plane. In an orthorhombic polar crystal these directions differ, and the first term must be written as $e_{31}d_{31}+e_{32}d_{32}$.

\section{Is the difference positive?}

\textbf{Q.} You have an equality, but your first answer suggested that the free value \emph{exceeds} the clamped one. The coefficients have signs. What if a product is negative?

\textbf{A.} The linear equations alone do not settle this. One more fact is needed: the shorted crystal is mechanically stable, so $S^{\mathsf T}cS>0$ for every nonzero strain. With $d=ec^{-1}$ and the free strain $S=d^{\mathsf T}E_3$,
\begin{equation}
S^{\mathsf T}cS=d\,c\,d^{\mathsf T}E_3^2=e\,d^{\mathsf T}E_3^2
=(\varepsilon^T-\varepsilon^S)E_3^2 .
\label{energy}
\end{equation}
The left side is positive unless the free strain vanishes, and by \eqref{Sfree} it vanishes only if $e_{31}=e_{33}=0$. Reversing the direction called $+c$ changes the sign of both $e$ and $d$, so the products do not notice that choice.

Half of \eqref{energy} has a direct meaning. From \eqref{H} and \eqref{D}, the stored energy is
\begin{equation}
U=H+E_3D_3=\tfrac12S^{\mathsf T}cS+\tfrac12\varepsilon^SE_3^2 .
\end{equation}
At the same field, the free plate stores more than the clamped one by its elastic energy, and this equals $\tfrac12(\varepsilon^T-\varepsilon^S)E_3^2$.

\textbf{Q.} So each product is positive as well?

\textbf{A.} No. To see why, work out $d_{31}$ and $d_{33}$. In a field along $c$ the free strain has $S_1=S_2=d_{31}E_3$ and $S_3=d_{33}E_3$. Setting $T_1=0$ and $T_3=0$ in \eqref{T} and dividing by $E_3$ gives
\begin{align}
(c_{11}+c_{12})\,d_{31}+c_{13}\,d_{33}&=e_{31},\label{a}\\
2c_{13}\,d_{31}+c_{33}\,d_{33}&=e_{33}.\label{b}
\end{align}
Multiply \eqref{a} by $c_{33}$ and subtract $c_{13}$ times \eqref{b}; this removes $d_{33}$. Multiply \eqref{b} by $c_{11}+c_{12}$ and subtract $2c_{13}$ times \eqref{a}; this removes $d_{31}$. With $\Delta=(c_{11}+c_{12})c_{33}-2c_{13}^2$,
\begin{equation}
d_{31}=\frac{e_{31}c_{33}-e_{33}c_{13}}{\Delta},\qquad
d_{33}=\frac{e_{33}(c_{11}+c_{12})-2e_{31}c_{13}}{\Delta}.
\label{dclosed}
\end{equation}
Stability makes $\Delta$ positive: for $S_1=S_2=x$ and $S_3=z$ the elastic energy is $(c_{11}+c_{12})x^2+2c_{13}xz+\tfrac12c_{33}z^2$, which is positive for all $x,z$ not both zero only if $(c_{11}+c_{12})c_{33}>2c_{13}^2$.

If $c_{13}=0$, then $d_{31}=e_{31}/(c_{11}+c_{12})$ and $d_{33}=e_{33}/c_{33}$, and neither product can be negative. With $c_{13}>0$, a crystal that lengthens along $c$ also tends to contract in the plane. If $e_{31}$ is small and has the same sign as $e_{33}$, this contraction wins, and $d_{31}$ takes the sign opposite to $e_{31}$. Then $e_{31}d_{31}<0$, while the complete sum stays positive by \eqref{energy}.

\section{Numbers for an aluminium nitride plate}

\textbf{Q.} Show me that this is more than a correction in the last digit.

\textbf{A.} Take a free plate with round parameters in the rough range of AlN: $c_{11}=400$, $c_{12}=140$, $c_{13}=110$ and $c_{33}=380$ GPa; $e_{31}=-0.60$ and $e_{33}=1.50$ C/m$^2$; and $\varepsilon^S=10\,\varepsilon_0=88.5$ pF/m. First,
\begin{equation}
\Delta=540\times380-2\times110^2=181\,000\ \text{GPa}^2 .
\end{equation}
Since 1 (C/m$^2$)/GPa is 1000 pm/V, \eqref{dclosed} gives
\begin{align}
d_{31}&=\frac{-0.60\times380-1.50\times110}{181\,000}\times1000=-2.17\ \text{pm/V},\\
d_{33}&=\frac{1.50\times540+2\times0.60\times110}{181\,000}\times1000=5.20\ \text{pm/V}.
\end{align}
The two terms of \eqref{main} are
\begin{equation}
2e_{31}d_{31}=2.6\ \text{pF/m},\qquad e_{33}d_{33}=7.8\ \text{pF/m},
\end{equation}
and their sum is 10.4 pF/m, or $1.18\,\varepsilon_0$. The relative permittivity rises from 10.00 clamped to 11.18 free, by 11.8\,\% of the clamped value.

For the same parameters, $H$ was also minimized numerically over all six strains, without using $d$. The difference found in this way is 10.412 pF/m, which agrees with \eqref{main} to all printed digits.

Let the plate be 1000 nm thick and 100 $\mu$m square. The capacitance without edge fields is 885 fF clamped and 990 fF free. At 10 V the field is 0.10 MV/cm. The free plate then lengthens along $c$ by a fraction $5.2\times10^{-5}$, contracts in the plane by $2.2\times10^{-5}$, and carries an extra charge of 0.0104 $\mu$C/cm$^2$. Its elastic energy is 521 J/m$^3$.

\textbf{Q.} And the negative product?

\textbf{A.} Change $e_{31}$ to $+0.30$ C/m$^2$ and hold everything else fixed. This is no longer meant to resemble AlN. Then $d_{31}=-0.28$ pm/V, and the in-plane term is $-0.17$ pF/m. The axial term is 6.17 pF/m, and the sum is 6.00 pF/m.

\section{Films, frequencies and the wrong stiffness}

\textbf{Q.} My films sit on thick wafers. They are neither free nor clamped.

\textbf{A.} Then neither limit applies. A thick, stiff substrate blocks the in-plane strains, so $S_1=S_2=S_6=0$, while the top face is free, so $T_3=T_4=T_5=0$. The shears $S_4$ and $S_5$ are not driven and vanish. Equation \eqref{T} leaves $c_{33}S_3=e_{33}E_3$, and \eqref{D} gives
\begin{equation}
\varepsilon^{\text{film}}=\varepsilon^S+\frac{e_{33}^2}{c_{33}} .
\label{film}
\end{equation}
To compare this with the free value, solve \eqref{b} for $d_{33}=(e_{33}-2c_{13}d_{31})/c_{33}$ and insert it into \eqref{main}:
\begin{align}
\varepsilon^T-\varepsilon^S
&=\frac{e_{33}^2}{c_{33}}+2d_{31}\left(e_{31}-\frac{c_{13}e_{33}}{c_{33}}\right)\nonumber\\
&=\frac{e_{33}^2}{c_{33}}+\frac{2\Delta}{c_{33}}\,d_{31}^2 .
\label{split}
\end{align}
The last step uses \eqref{dclosed}, by which the bracket equals $\Delta d_{31}/c_{33}$. Both terms are non-negative, so $\varepsilon^S\le\varepsilon^{\text{film}}\le\varepsilon^T$. For the example, $e_{33}^2/c_{33}=5.9$ pF/m, and the film has a relative permittivity of 10.67. The substrate removes 4.5 of the 10.4 pF/m.

\textbf{Q.} Can I reach these values by changing the frequency instead of the mounting?

\textbf{A.} Within this model, yes, for a free plate much wider than it is thick. Well below its lowest driven resonance, which is set by the width, the plate follows the field and shows $\varepsilon^T$. Far above that resonance, inertia blocks the in-plane motion. If the frequency is still well below the thickness resonance, the faces can follow, and the response approaches \eqref{film}. The approach is slow: for the example plate with a density of 3300 kg/m$^3$, the main lateral resonance lies near 58 MHz and the thickness resonance near 5.5 GHz, and between 300 and 500 MHz the in-plane part is still typically about 0.5 pF/m in size, with much larger excursions at the closely spaced overtones. Far above the thickness resonance too, but below the lattice vibrations, the response tends to $\varepsilon^S$. Near a resonance or one of its driven overtones, none of the three static values applies.

\textbf{Q.} I know the stiffness from a measurement with open electrodes. May I use it to get $d$ from $e$?

\textbf{A.} Not directly. With open electrodes $D_3=0$, so \eqref{D} gives $E_3=-eS/\varepsilon^S$, and \eqref{T} becomes
\begin{equation}
T=c^DS,\qquad c^D=c+\frac{e^{\mathsf T}e}{\varepsilon^S}.
\end{equation}
Suppose you compute $d'=e(c^D)^{-1}$, that is, $d'c^D=e$. Try $d'=\alpha d$. Since $dc=e$ and $d\,e^{\mathsf T}=\varepsilon^T-\varepsilon^S$,
\begin{equation}
\alpha\left(1+\frac{\varepsilon^T-\varepsilon^S}{\varepsilon^S}\right)e=e
\quad\Longrightarrow\quad
\alpha=\frac{\varepsilon^S}{\varepsilon^T}.
\end{equation}
Your $d'$, and with it the predicted difference, would be the correct value multiplied by $10.00/11.18$, which is too low by about a tenth here.

\section{What a real device changes}

\textbf{Q.} How far can I trust 10.4 pF/m for a real AlN device?

\textbf{A.} The inputs are round numbers of the right size for AlN, not data for a particular film, so the result is a guide to about 10 pF/m. The field is about 1\,\% of a rough breakdown field of 10 MV/cm. The assumption that a supported device breaks most strongly is free in-plane motion: full substrate clamping lowers the difference by 43\,\%, to 5.9 pF/m.

The other estimates below rest on rough material inputs, and percentages refer to the 10.4 pF/m unless stated otherwise. If the two permittivities are measured at temperatures 100 K apart, a drift of $10^{-4}$ per kelvin in $\varepsilon^S$ shifts their difference by 8.5\,\%. Edge fields amount to about 4\,\% when the plate ends at the electrode edge, and to about 11\,\% when a free-standing film extends well beyond the electrodes. If the surroundings are the same in both measurements, they add nearly equally to both capacitances and largely cancel on subtraction.

Electrodes resist the in-plane strain. For a total electrode thickness $t_{\text{e}}$ and biaxial modulus $M$, they add $M(t_{\text{e}}/t)S_1^2$ to $H$. To first order this lowers $\varepsilon^T$ by $2M(t_{\text{e}}/t)d_{31}^2$, which is 0.36\,\% for 20 nm and 200 GPa. Thicker or stiffer electrodes cost more, slightly less than in proportion: about 3.3\,\% for 200 nm at 200 GPa and about 7\,\% for 200 nm at 470 GPa.

\textbf{Q.} And the linear equations themselves, or leakage?

\textbf{A.} At this field they are minor. The electrostatic stress $\tfrac12\varepsilon^TE_3^2$ is 0.03\,\% of the piezoelectric stress $e_{33}E_3$. If $e_{33}$ changes by 10 C/m$^2$ per unit strain, its relative change is also about 0.03\,\%. Inertia at 1 MHz changes the piezoelectric part by well under 0.1\,\%, and the gap between the isothermal and adiabatic values of $\varepsilon^T$ is 0.06\,\%. For a 2 eV barrier and a mass of 0.3 electron masses, the exponent of the tunnelling factor is about $-1000$, so tunnelling is negligible. With a resistivity of $10^{13}$ $\Omega\,$cm, leakage at 1 MHz is about $10^{-8}$ of the displacement current. A defective film can leak far more, and that current must then be separated from the capacitive one before \eqref{main} is applied. The remaining values are in the numerical output.

\section*{Table of computed values}
\begin{verbatim}
c11, c12, c13 = 400, 140, 110 GPa
c33, c44 = 380, 120 GPa
e31, e33 = -0.60, 1.50 C/m2
clamped relative permittivity = 10.00
plate thickness = 1000 nm, width = 100 um
voltage = 10 V, field = 0.10 MV/cm
d31 = -2.171 pm/V
d33 = 5.204 pm/V
2 e31 d31 = 2.606 pF/m
e33 d33 = 7.807 pF/m
sum of products = 10.412 pF/m
difference by minimization = 10.412 pF/m
difference / eps0 = 1.1760
clamped permittivity = 88.542 pF/m
free permittivity = 98.954 pF/m
free relative permittivity = 11.1760
free over clamped, excess = 11.76 %
film gain e33^2/c33 = 5.921 pF/m
film relative permittivity = 10.6687
capacitance clamped = 885.4 fF
capacitance film on substrate = 944.6 fF
capacitance free = 989.5 fF
free strain in plane = -2.171e-05
free strain along c = 5.204e-05
extra charge density = 0.01041 uC/cm2
elastic energy density = 520.6 J/m3
sign case: e31 = 0.30 C/m2, d31 = -0.282 pm/V
sign case: 2 e31 d31 = -0.169 pF/m
sign case: e33 d33 = 6.166 pF/m
sign case: sum = 5.997 pF/m
orthorhombic control: true difference = 2.3176 (model units)
orthorhombic control: factor-2 formula = 4.2974 (model units)
Neglected effects (rough inputs; % of difference unless stated)
electrodes 20 nm, 200 GPa: 0.36 %
edge field, same for free and clamped: 3.7 %
heating 100 K at 1e-04 per K: 8.5 %
pyroelectric coefficient = 7 uC/(m2 K)
heat capacity = 2.4 MJ/(m3 K), T = 300 K
isothermal minus adiabatic: 0.059 %
density = 3300 kg/m3, frequency = 1 MHz
inertia of the plate: 0.032 %
electrostatic stress / (e33 E) = 0.0330 %
slope of e33 with strain = 10 C/m2
relative change of e33 = 0.035 %
breakdown field = 10 MV/cm
field / breakdown field = 1.0 %
tunnel barrier = 2.0 eV, mass = 0.3 m_e
tunnelling exponent = 1058
resistivity = 1e+13 ohm cm
leakage / displacement current = 1.6e-08
\end{verbatim}
